# Initial Relaxation Barrier from Drift-Onset Times in Phase-Change Memory: a numerical check

```python
# Result under test: in the collective-relaxation model of a melt-quenched glass,
#   d(Sigma)/dt = -nu0*Delta*exp(-E_s*(1-Sigma)/(kB*T)),  Sigma(0) = Sigma0,
# the drift-onset time tau0 obeys
#   ln(tau0/T) = ln(kB/(nu0*Delta*E_s)) + E_0/(kB*T),  E_0 = E_s*(1-Sigma0).
# Sigma: state variable (1 unrelaxed, 0 relaxed); E_s: barrier at Sigma = 0;
# nu0: attempt rate; Delta: change of Sigma per event; T: temperature.
# Onset: crossing of the late line (readout against ln t) with the initial plateau.
# Energies in eV, times in s, temperatures in K, voltages in V.
import math
import numpy as np
from scipy.integrate import solve_ivp
from scipy import constants as const

kB = const.k / const.e
hartree = const.physical_constants["Hartree energy in eV"][0]
E_s, Sigma0, nu0, Delta = 1.25, 0.80, 1.0e12, 0.002
V_relaxed, gain = 2.0, 1.0          # threshold voltage V = V_relaxed - gain*Sigma
alpha = 0.125                       # conduction activation energy = E_x - alpha*Sigma
temps = np.array([100.0, 140.0, 180.0, 230.0, 300.0])
E_0 = E_s * (1 - Sigma0)
rate = nu0 * Delta


def relax(T, start=Sigma0, r=rate, scale=E_s):
    """Integrate the rate equation in ln t until the barrier has grown by 14 kB*T."""
    kT = kB * T

    def rhs(u, y):
        return [-r * math.exp(u - scale * (1 - y[0]) / kT)]

    def stop(u, y):
        return scale * (start - y[0]) - 14 * kT
    stop.terminal = True
    sol = solve_ivp(rhs, (math.log(1e-12), 40.0), [start], method="DOP853",
                    rtol=1e-9, atol=1e-12, max_step=0.25, events=stop,
                    dense_output=True)
    assert sol.status == 1
    u = np.linspace(sol.t[0], sol.t[-1], 4000)
    return u, sol.sol(u)[0]


def voltage(sigma):
    return V_relaxed - gain * sigma


def crossing(u, readout, plateau):
    """Time where the late straight line in ln t meets the plateau."""
    late = u > u[-1] - 4.0
    slope, offset = np.polyfit(u[late], readout[late], 1)
    return math.exp((plateau - offset) / slope)


def onset(T, **changes):
    u, sigma = relax(T, **changes)
    v = voltage(sigma)
    return crossing(u, v, v[0])


def line(times, divide=True):
    """Slope (eV), intercept and largest residual against 1/(kB*T)."""
    x = 1 / (kB * temps)
    y = np.log(times / temps) if divide else np.log(times)
    slope, offset = np.polyfit(x, y, 1)
    return slope, offset, np.max(np.abs(y - slope * x - offset))


# Onsets read from integrated curves, without using the onset formula
curves = [relax(T) for T in temps]
tau = np.array([crossing(u, voltage(s), voltage(s)[0]) for u, s in curves])
tau_formula = kB * temps / (rate * E_s) * np.exp(E_0 / (kB * temps))
assert np.allclose(tau, tau_formula, rtol=2e-3)
exponents = []
for T, (u, s), t0 in zip(temps, curves, tau_formula):
    log_law = Sigma0 - kB * T / E_s * np.log1p(np.exp(u) / t0)
    assert np.max(np.abs(s - log_law)) < 1e-6
    late = u > u[-1] - 4.0
    log_R = -alpha * s / (kB * T)
    exponents.append(np.polyfit(u[late], log_R[late], 1)[0])
assert np.allclose(exponents, alpha / E_s, rtol=1e-3)

E_fit, offset_fit, resid = line(tau)
product_fit = kB * math.exp(-offset_fit)
assert abs(E_fit - E_0) < 1e-4 and resid < 1e-3
assert abs(product_fit / (rate * E_s) - 1) < 1e-2
E_two = kB * math.log((tau[0] / temps[0]) / (tau[-1] / temps[-1])) \
    / (1 / temps[0] - 1 / temps[-1])
assert abs(E_two - E_0) < 1e-4

# Leaving out the division by T lowers the slope by a mean kB*T and bends the plot
E_plain, _, resid_plain = line(tau, divide=False)
assert kB * temps[0] < E_fit - E_plain < kB * temps[-1]
assert resid_plain > 20 * resid

# Other E_s and Sigma0 with the same E_0 and the same rate product: same onsets
twin = np.array([onset(T, start=1 - E_0 / 2.0, r=rate * E_s / 2.0, scale=2.0)
                 for T in temps])
assert np.allclose(twin, tau, rtol=2e-3)

# Random error of the fitted barrier: formula against simulated data sets
scatter = 0.20
x = 1 / (kB * temps)
E_error = scatter / math.sqrt(np.sum((x - x.mean())**2))
rng = np.random.default_rng(7)
noisy = np.log(tau / temps)[:, None] + scatter * rng.normal(size=(len(temps), 20000))
E_error_mc = np.std(np.polyfit(x, noisy, 1)[0])
assert abs(E_error_mc / E_error - 1) < 0.05

# Onset defined by a fixed voltage gain instead of the crossing
dV = 0.020
dE = E_s * dV / gain
t_gain = np.array([math.exp(np.interp(voltage(s)[0] + dV, voltage(s), u))
                   for u, s in curves])
assert np.allclose(t_gain, tau_formula * np.expm1(dE / (kB * temps)), rtol=2e-3)
E_gain = line(t_gain)[0]
assert E_gain > E_fit + dE

# Discrete events: mean waiting times summed one by one, voltage read just after each
# event (readings at arbitrary times would largely cancel the shift found here)
tau_steps = []
for T in temps:
    count = int(14 * kB * T / (E_s * Delta))
    waits = np.exp((E_0 + E_s * Delta * np.arange(count)) / (kB * T)) / nu0
    u = np.log(np.cumsum(waits))
    v = voltage(Sigma0 - Delta * np.arange(1, count + 1))
    tau_steps.append(crossing(u, v, voltage(Sigma0)))
tau_steps = np.array(tau_steps)
steps_formula = np.exp(E_0 / (kB * temps)) / (nu0 * np.expm1(E_s * Delta / (kB * temps)))
assert np.allclose(tau_steps, steps_formula, rtol=2e-3)
E_steps = line(tau_steps)[0]

# Clock and plateau start late by a dead time
dead = 30e-9
tau_dead = []
for u, s in curves:
    v = voltage(s)
    keep = np.exp(u) > 2 * dead
    first = np.interp(math.log(dead), u, v)
    tau_dead.append(crossing(np.log(np.exp(u[keep]) - dead), v[keep], first))
tau_dead = np.array(tau_dead)
assert np.allclose(tau_dead, tau_formula + dead, rtol=2e-3)
E_dead = line(tau_dead)[0]
assert E_dead < E_fit

# Start barrier linear in ambient temperature: straight plot, slope = value at T -> 0
drift_c, T_ref = 1.0e-4, 200.0
E_start = E_0 + drift_c * (temps - T_ref)
tau_linear = np.array([onset(T, start=1 - E / E_s) for T, E in zip(temps, E_start)])
E_linear, _, resid_linear = line(tau_linear)
assert abs(E_linear - (E_0 - drift_c * T_ref)) < 1e-4 and resid_linear < 1e-3

# Relaxation while the cell cools after the RESET pulse
T_hot, t_cool = 600.0, 3e-9
E_quench = []
for T in temps:
    def heating(z, y, T=T):          # z is time in units of t_cool
        T_now = T + (T_hot - T) * math.exp(-z)
        return [t_cool * rate * E_s * math.exp(-y[0] / (kB * T_now))]
    E_quench.append(solve_ivp(heating, (0, 10), [E_0], rtol=1e-9, atol=1e-12).y[0, -1])
E_quench = np.array(E_quench)
tau_quench = np.array([onset(T, start=1 - E / E_s) for T, E in zip(temps, E_quench)])
E_fit_quench, _, resid_quench = line(tau_quench)
assert np.all(np.diff(E_quench) > 0) and E_fit_quench < E_quench[0]

# Back jumps (energy drop per event) and leading tunnelling correction
drop = 0.10
back = -np.expm1(-drop / (kB * temps))
E_back = line(np.array([onset(T, r=rate * f) for T, f in zip(temps, back)]))[0]
h_eV = const.h / const.e
wigner = 1 + (h_eV * nu0 / (kB * temps))**2 / 24
E_tunnel = line(np.array([onset(T, r=rate * f) for T, f in zip(temps, wigner)]))[0]

print(f"E_s = {E_s:.2f} eV, Sigma0 = {Sigma0:.2f}, input barrier E_0 = {E_0:.4f} eV")
print(f"nu0 = {nu0:.1e} 1/s, Delta = {Delta:.4f}, nu0*Delta*E_s = {rate*E_s:.3e} eV/s")
print(f"V_relaxed = {V_relaxed:.1f} V, gain g = {gain:.1f} V, V(0) = {voltage(Sigma0):.2f} V")
for T, t, (u, s) in zip(temps, tau, curves):
    print(f"T = {T:.0f} K: kB*T = {kB*T:.5f} eV, 1/(kB*T) = {1/(kB*T):.3f} 1/eV, "
          f"onset = {t:.3e} s, ln(onset/T in s/K) = {math.log(t/T):.3f}")
print(f"Smallest Sigma reached in the curves = {min(s[-1] for u, s in curves):.3f}")
print(f"Voltage drift at 300 K = {gain*kB*300/E_s*math.log(10):.4f} V per decade")
print(f"alpha = {alpha:.3f} eV, resistance drift exponent from curves = {np.mean(exponents):.4f}")
print(f"Fitted barrier = {E_fit:.4f} eV = {E_fit/hartree:.6f} hartree")
print(f"Fitted intercept = {offset_fit:.3f} (time in s, T in K)")
print(f"Largest residual of ln(onset/T) = {resid:.1e}")
print(f"Rate product from intercept = {product_fit:.3e} eV/s")
print(f"Barrier from 100 K and 300 K alone = {E_two:.4f} eV")
print(f"Slope without division by T = {E_plain:.4f} eV, largest residual = {resid_plain:.3f}")
print(f"Scatter of ln(onset) = {scatter:.2f}: barrier error = {E_error:.4f} eV "
      f"(simulated {E_error_mc:.4f} eV)")
print(f"Fixed gain {dV:.3f} V (dE = {dE:.4f} eV): fitted barrier = {E_gain:.4f} eV")
print(f"Discrete steps of {E_s*Delta:.4f} eV, read just after each event: fitted barrier = {E_steps:.4f} eV")
print(f"Onset ratio discrete/continuous at 100 K, same readings = {tau_steps[0]/tau[0]:.3f}")
print(f"Dead time {dead:.1e} s: onset at 300 K = {tau_dead[-1]:.3e} s, "
      f"fitted barrier = {E_dead:.4f} eV")
print(f"Start barrier rising by {drift_c:.1e} eV/K, from {E_start[0]:.4f} eV at 100 K "
      f"to {E_start[-1]:.4f} eV at 300 K:")
print(f"  fitted barrier = {E_linear:.4f} eV, largest residual = {resid_linear:.1e}")
print(f"Cooling from {T_hot:.0f} K, thermal time {t_cool:.1e} s, barrier {E_0:.4f} eV when hot:")
print("  barrier after cooling (eV), coldest ambient first: "
      + ", ".join(f"{E:.4f}" for E in E_quench))
print(f"  fitted barrier = {E_fit_quench:.4f} eV, largest residual = {resid_quench:.3f}")
print(f"Back jumps, drop {drop:.2f} eV: rate factor at 300 K = {back[-1]:.4f}, "
      f"fitted barrier = {E_back:.4f} eV")
print(f"Tunnelling: rate factor at 100 K = {wigner[0]:.4f}, fitted barrier = {E_tunnel:.4f} eV")
print("success")
```

Running it gives:

```
E_s = 1.25 eV, Sigma0 = 0.80, input barrier E_0 = 0.2500 eV
nu0 = 1.0e+12 1/s, Delta = 0.0020, nu0*Delta*E_s = 2.500e+09 eV/s
V_relaxed = 2.0 V, gain g = 1.0 V, V(0) = 1.20 V
T = 100 K: kB*T = 0.00862 eV, 1/(kB*T) = 116.045 1/eV, onset = 1.370e+01 s, ln(onset/T in s/K) = -1.988
T = 140 K: kB*T = 0.01206 eV, 1/(kB*T) = 82.889 1/eV, onset = 4.821e-03 s, ln(onset/T in s/K) = -10.276
T = 180 K: kB*T = 0.01551 eV, 1/(kB*T) = 64.470 1/eV, onset = 6.199e-05 s, ln(onset/T in s/K) = -14.881
T = 230 K: kB*T = 0.01982 eV, 1/(kB*T) = 50.454 1/eV, onset = 2.383e-06 s, ln(onset/T in s/K) = -18.385
T = 300 K: kB*T = 0.02585 eV, 1/(kB*T) = 38.682 1/eV, onset = 1.638e-07 s, ln(onset/T in s/K) = -21.328
Smallest Sigma reached in the curves = 0.510
Voltage drift at 300 K = 0.0476 V per decade
alpha = 0.125 eV, resistance drift exponent from curves = 0.1000
Fitted barrier = 0.2500 eV = 0.009187 hartree
Fitted intercept = -30.999 (time in s, T in K)
Largest residual of ln(onset/T) = 2.0e-07
Rate product from intercept = 2.500e+09 eV/s
Barrier from 100 K and 300 K alone = 0.2500 eV
Slope without division by T = 0.2361 eV, largest residual = 0.086
Scatter of ln(onset) = 0.20: barrier error = 0.0033 eV (simulated 0.0033 eV)
Fixed gain 0.020 V (dE = 0.0250 eV): fitted barrier = 0.2802 eV
Discrete steps of 0.0025 eV, read just after each event: fitted barrier = 0.2487 eV
Onset ratio discrete/continuous at 100 K, same readings = 0.862
Dead time 3.0e-08 s: onset at 300 K = 1.938e-07 s, fitted barrier = 0.2485 eV
Start barrier rising by 1.0e-04 eV/K, from 0.2400 eV at 100 K to 0.2600 eV at 300 K:
  fitted barrier = 0.2300 eV, largest residual = 2.8e-07
Cooling from 600 K, thermal time 3.0e-09 s, barrier 0.2500 eV when hot:
  barrier after cooling (eV), coldest ambient first: 0.2613, 0.2624, 0.2637, 0.2660, 0.2721
  fitted barrier = 0.2564 eV, largest residual = 0.085
Back jumps, drop 0.10 eV: rate factor at 300 K = 0.9791, fitted barrier = 0.2498 eV
Tunnelling: rate factor at 100 K = 1.0096, fitted barrier = 0.2499 eV
success
```
